# Why transverse wall pairs annihilate or form 360-degree walls: a numerical check

```python
# Result under test: two transverse walls in a soft strip annihilate when the
# half-integer defects on each edge cancel (edge sums 0, 0), and form a
# metastable 360-degree wall when they add (edge sums -1, +1).
# Symbols: A exchange stiffness, Ms magnetization, w width, t thickness,
# theta in-plane angle of the unit magnetization m, d wall distance,
# sigma = -1 / +1: second wall turns theta back / onward,
# q = 2 Ms t w magnetic charge of a wall, n winding number of an edge defect.
# Method: overdamped descent of the micromagnetic energy, periodic along x.
from itertools import product
import numpy as np
from scipy.fft import rfft2, irfft2
from scipy.constants import mu_0, k as k_B, e as e_charge

A, Ms, cell = 13e-12, 8.0e5, 5e-9
nx, ny = 128, 16
t, w = cell, ny * cell
nm = 1e-9
unit_eV = mu_0 * Ms**2 * cell**3 / e_charge
exch = 2 * A / (mu_0 * Ms**2 * cell**2)
dt = 0.14
rng = np.random.default_rng(1)
TINY = 1e-18


# ---------- magnetostatic interaction of uniformly magnetized cubes ----------
def newell_f(x, y, z):
    x, y, z = abs(x), abs(y), abs(z)
    r = np.sqrt(x*x + y*y + z*z)
    return (y/2*(z*z - x*x)*np.arcsinh(y/(np.sqrt(x*x + z*z) + TINY))
            + z/2*(y*y - x*x)*np.arcsinh(z/(np.sqrt(x*x + y*y) + TINY))
            - x*y*z*np.arctan(y*z/(x*r + TINY))
            + (2*x*x - y*y - z*z)*r/6)


def newell_g(x, y, z):
    z = abs(z)
    r = np.sqrt(x*x + y*y + z*z)
    return (x*y*z*np.arcsinh(z/(np.sqrt(x*x + y*y) + TINY))
            + y/6*(3*z*z - y*y)*np.arcsinh(x/(np.sqrt(y*y + z*z) + TINY))
            + x/6*(3*z*z - x*x)*np.arcsinh(y/(np.sqrt(x*x + z*z) + TINY))
            - z**3/6*np.arctan(x*y/(z*r + TINY))
            - z*y*y/2*np.arctan(x*z/(y*r + TINY))
            - z*x*x/2*np.arctan(y*z/(x*r + TINY))
            - x*y*r/3)


def cube_tensor(x, y):
    """Components xx, yy, zz, xy for cubes displaced by (x, y, 0) cells."""
    out = np.zeros((4,) + np.shape(x))
    for i, j, k in product((-1, 0, 1), repeat=3):
        weight = (3*(i == 0) - 1) * (3*(j == 0) - 1) * (3*(k == 0) - 1)
        a, b, c = x + float(i), y + float(j), np.zeros(np.shape(x)) + k
        out += weight * np.array([newell_f(a, b, c), newell_f(b, a, c),
                                  newell_f(c, a, b), newell_g(a, b, c)])
    return out / (4*np.pi)


def dipole_tensor(x, y):
    r2 = np.maximum(x*x + y*y, 1.0)
    return np.array([1 - 3*x*x/r2, 1 - 3*y*y/r2, np.ones(np.shape(x)),
                     -3*x*y/r2]) / (4*np.pi*r2**1.5)


origin = cube_tensor(np.array([0.0]), np.array([0.0]))[:, 0]
assert np.allclose(origin, [1/3, 1/3, 1/3, 0], atol=1e-10)
far_x, far_y = np.array([9.0]), np.array([7.0])
assert np.allclose(cube_tensor(far_x, far_y), dipole_tensor(far_x, far_y),
                   rtol=5e-3, atol=1e-7)

ix = (np.arange(nx) + nx//2) % nx - nx//2
iy = (np.arange(2*ny) + ny) % (2*ny) - ny
IX, IY = np.meshgrid(ix.astype(float), iy.astype(float), indexing="ij")
kernel = sum(dipole_tensor(IX + p*nx, IY) for p in range(-20, 21))
near = IX**2 + IY**2 <= 144
kernel[:, near] += (cube_tensor(IX[near], IY[near])
                    - dipole_tensor(IX[near], IY[near]))
K = rfft2(kernel, axes=(1, 2))


def stray_field(m):
    F = rfft2(m, s=(nx, 2*ny), axes=(1, 2))
    G = np.empty_like(F)
    G[0] = K[0]*F[0] + K[3]*F[1]
    G[1] = K[3]*F[0] + K[1]*F[1]
    G[2] = K[2]*F[2]
    return -irfft2(G, s=(nx, 2*ny), axes=(1, 2))[:, :, :ny]


def inner_field(m):
    lap = np.roll(m, 1, 1) + np.roll(m, -1, 1) - 2*m
    dy = m[:, :, 1:] - m[:, :, :-1]
    lap[:, :, :-1] += dy
    lap[:, :, 1:] -= dy
    return stray_field(m) + exch*lap


def inner_energy(m):
    return -0.5*unit_eV*np.sum(m*inner_field(m))


# ---------- textures and their winding numbers ----------
def wall_angle(X, Y):
    return np.pi - np.arctan2(np.sin(Y), np.sinh(X))


def wall_pair(distance_nm, sigma, noise=0.02):
    x = (np.arange(nx) + 0.5)[:, None]*cell
    Y = np.pi*(np.arange(ny) + 0.5)[None, :]/ny
    mid, half = nx*cell/2, distance_nm*nm/2
    th = (wall_angle(np.pi*(x - mid + half)/w, Y)
          + sigma*wall_angle(np.pi*(x - mid - half)/w, Y))
    return shake(np.array([np.cos(th), np.sin(th), 0*th]), noise)


def shake(m, noise):
    m = m + noise*rng.standard_normal(m.shape)
    return m/np.sqrt(np.sum(m*m, axis=0))


def wrap(a):
    return a - 2*np.pi*np.round(a/(2*np.pi))


def edge_numbers(m):
    """Rows: bottom, top edge. Columns: left, right half of the period."""
    th = np.arctan2(m[1], m[0])
    step = wrap(np.roll(th, -1, 0) - th)/(2*np.pi)
    h = nx//2
    return np.array([[-step[:h, 0].sum(), -step[h:, 0].sum()],
                     [step[:h, -1].sum(), step[h:, -1].sum()]])


def interior_defects(m):
    th = np.arctan2(m[1], m[0])
    sx = wrap(np.roll(th, -1, 0) - th)
    sy = wrap(th[:, 1:] - th[:, :-1])
    loop = sx[:, :-1] + np.roll(sy, -1, 0) - sx[:, 1:] - sy
    return np.round(loop/(2*np.pi)).astype(int)


def separation(m):
    """Distance in nm between the sign changes of the width-averaged m_x."""
    p = m[0].mean(axis=1)
    i = np.where(p[:-1]*p[1:] < 0)[0]
    if len(i) < 2:
        return 0.0
    pos = i + p[i]/(p[i] - p[i+1])
    return (pos[-1] - pos[0])*cell/nm


def is_uniform(m):
    return m[0].mean(axis=1).min() > 0.95


def relax(m, B_mT, max_steps, watch=None):
    b = B_mT*1e-3/(mu_0*Ms)
    energies = []
    for step in range(max_steps):
        h = inner_field(m)
        if step % 100 == 0:
            energies.append(-unit_eV*(0.5*np.sum(m*h) + b*np.sum(m[0])))
            if len(energies) > 1:
                assert energies[-1] <= energies[-2] + 1e-7
            if watch is None and len(energies) > 4:
                if is_uniform(m) or energies[-2] - energies[-1] < 3e-6:
                    break
        h[0] += b
        m = m + dt*(h - m*np.sum(m*h, axis=0))
        m /= np.sqrt(np.sum(m*m, axis=0))
        if watch is not None:
            v = interior_defects(m)
            e = np.round(edge_numbers(m).sum(axis=1)).astype(int)
            watch.append((int(e[0]), int(e[1]), int((v > 0).sum()),
                          int((v < 0).sum()), float(abs(m[2]).max())))
    return m


# ---------- exchange-only wall and interaction law ----------
s = 1e-3
for X, Y in ((0.3, 0.8), (-0.7, 2.0), (1.1, 1.4)):
    lap = (wall_angle(X+s, Y) + wall_angle(X-s, Y) + wall_angle(X, Y+s)
           + wall_angle(X, Y-s) - 4*wall_angle(X, Y))/s**2
    assert abs(lap) < 1e-4


def exchange_law(distance, sigma):
    return (-4*np.pi*sigma*A*t*np.log(np.tanh(np.pi*distance/(2*w)))/e_charge)


grid = 160
hstep = np.pi/grid
law_rows = []
for shift in (grid//2, grid):
    X = (np.arange(-410, 410 + shift) + 0.5)[:, None]*hstep
    Y = np.arange(grid + 1)[None, :]*hstep
    a, b = wall_angle(X, Y), wall_angle(X - shift*hstep, Y)
    weight = np.ones(grid + 1)
    weight[[0, -1]] = 0.5
    overlap = (np.sum(np.diff(a, axis=0)*np.diff(b, axis=0)*weight)
               + np.sum(np.diff(a, axis=1)*np.diff(b, axis=1)))
    direct = 2*A*t*overlap/e_charge
    dist = shift*w/grid
    assert abs(direct/exchange_law(dist, 1) - 1) < 0.02
    law_rows.append((dist/nm, direct, exchange_law(dist, 1)))

# ---------- long-range attraction of the wall charges ----------
q = 2*Ms*t*w


def mean_stray_energy(distance_nm):
    total = 0.0
    for sg in (-1, 1):
        m = wall_pair(distance_nm, sg, noise=0.0)
        total += -0.25*unit_eV*np.sum(m*stray_field(m))
    return total


def charge_energy(distance_nm):
    d, L = distance_nm*nm, nx*cell
    n = np.arange(1, 21)
    series = 1/d + np.sum(1/(n*L + d) + 1/(n*L - d) - 2/(n*L))
    return -mu_0*q**2*series/(4*np.pi)/e_charge


stray_diff = mean_stray_energy(320) - mean_stray_energy(200)
charge_diff = charge_energy(320) - charge_energy(200)
assert abs(stray_diff/charge_diff - 1) < 0.10

# ---------- well separated walls: half-integer edge defects ----------
uniform = np.zeros((3, nx, ny))
uniform[0] = 1
E_uniform = inner_energy(uniform)
far_numbers, far_energy = {}, {}
for sg in (-1, 1):
    m = relax(wall_pair(320, sg), 0, 1000)
    far_numbers[sg] = edge_numbers(m)
    far_energy[sg] = inner_energy(m) - E_uniform
assert np.allclose(far_numbers[-1], [[-.5, .5], [.5, -.5]], atol=0.03)
assert np.allclose(far_numbers[1], [[-.5, -.5], [.5, .5]], atol=0.03)

# ---------- the two fates ----------
m_start = wall_pair(120, -1)
d_start = separation(m_start)
m_same = relax(m_start, 0, 12000)
assert is_uniform(m_same)
assert np.allclose(edge_numbers(m_same).sum(axis=1), 0, atol=1e-6)

m_360 = relax(wall_pair(120, 1), 0, 12000)
d_360 = separation(m_360)
sum_360 = edge_numbers(m_360).sum(axis=1)
E_360 = inner_energy(m_360) - E_uniform
assert np.allclose(sum_360, [-1, 1], atol=1e-6)
assert 0 < d_360 < d_start - 5
assert 0 < E_360 < far_energy[1]

# squeezed by a field and released, the wall must return to its width
m_squeezed = relax(m_360, 20, 5000)
d_squeezed = separation(m_squeezed)
m_released = relax(m_squeezed, 0, 8000)
d_released = separation(m_released)
assert d_squeezed < d_360 - 1
assert abs(d_released - d_360) < 1.5

# ---------- destruction by a rising field ----------
m_last, B_last, B_break, history = m_squeezed, 20, None, []
for B in range(50, 1001, 50):
    history = []
    m_new = relax(shake(m_last, 0.02), B, 600, watch=history)
    if is_uniform(m_new):
        B_break = B
        break
    m_last, B_last = m_new, B
assert B_break is not None
assert np.allclose(edge_numbers(m_new).sum(axis=1), 0, atol=1e-6)
assert max(r[2] + r[3] for r in history) >= 1
path = [history[0][:4]]
for r in history:
    if r[:4] != path[-1]:
        path.append(r[:4])
barrier = inner_energy(m_last) - E_uniform - E_360
assert barrier > 0

# ---------- sizes of neglected effects ----------
kT = k_B*300/e_charge
K_rough, B_pin, alpha = 200.0, 2e-3, 0.01
E_aniso = K_rough*w*t*d_360*nm/e_charge
reach = np.sqrt(mu_0*q/(4*np.pi*B_pin))/nm
attraction = mu_0*q/(4*np.pi*(120*nm)**2)*1e3
factors = []
for axis in (1, 2):
    m = np.zeros((3, nx, ny))
    m[axis] = 1
    factors.append(-stray_field(m)[axis].mean())
B_walker = alpha*mu_0*Ms*(factors[1] - factors[0])/2*1e3

print(f"exchange stiffness A = {A*1e12:.0f} pJ/m (rough)")
print(f"magnetization Ms = {Ms/1e3:.0f} kA/m (rough)")
print(f"width {w/nm:.0f} nm, thickness {t/nm:.0f} nm, cell {cell/nm:.0f} nm")
print(f"period along strip = {nx*cell/nm:.0f} nm")
print(f"exchange length = {np.sqrt(exch)*cell/nm:.2f} nm")
for dist, direct, law in law_rows:
    print(f"exchange repulsion, like defects, d = {dist:.0f} nm: "
          f"sum {direct:.3f} eV, law {law:.3f} eV")
print(f"stray energy rise 200 to 320 nm: {stray_diff:.3f} eV")
print(f"same from point charges: {charge_diff:.3f} eV")
for sg, name in ((-1, "equal"), (1, "opposite")):
    f = far_numbers[sg] + 0.0
    print(f"{name} transverse directions, walls 320 nm apart:")
    print(f"  bottom edge n = {f[0, 0]:+.2f}, {f[0, 1]:+.2f}")
    print(f"  top edge    n = {f[1, 0]:+.2f}, {f[1, 1]:+.2f}")
    print(f"  energy above uniform strip = {far_energy[sg]:.2f} eV")
print(f"start distance of both approach runs = {d_start:.0f} nm")
print(f"equal pair: final smallest mean m_x = "
      f"{m_same[0].mean(axis=1).min():.3f} (annihilated)")
print(f"opposite pair: final edge sums = {sum_360[0]:+.0f}, {sum_360[1]:+.0f}")
print(f"360-degree wall: distance of m_x zeros = {d_360:.1f} nm")
print(f"360-degree wall: energy above uniform = {E_360:.2f} eV")
print(f"energy gained from 320 nm apart = {far_energy[1] - E_360:.2f} eV")
print(f"distance in 20 mT = {d_squeezed:.1f} nm")
print(f"distance after release = {d_released:.1f} nm")
print(f"last field step that ends non-uniform = {B_last} mT")
print(f"first field step that ends uniform = {B_break} mT")
print("path in the final field step: (bottom sum, top sum, interior + count, interior - count)")
for row in path[:8]:
    print("  ", row)
print(f"number of changes on the path = {len(path) - 1}")
print(f"largest |m_z| on the path = {max(r[4] for r in history):.2f}")
print(f"last non-uniform texture, energy above relaxed wall = {barrier:.2f} eV")
print(f"thermal energy at 300 K = {kT:.4f} eV")
print(f"same energy difference / thermal energy = {barrier/kT:.0f}")
print(f"crystal anisotropy (rough {K_rough:.0f} J/m3) = {E_aniso:.3f} eV")
print(f"point-charge attraction at 120 nm as a field = {attraction:.1f} mT")
print(f"point-charge reach against rough {B_pin*1e3:.0f} mT pinning = {reach:.0f} nm")
print(f"strip demagnetizing factors y, z = {factors[0]:.3f}, {factors[1]:.3f}")
print(f"wall reversal onset, rigid wall, damping {alpha}: {B_walker:.1f} mT")
print("all good")
```

Running it gives:

```
exchange stiffness A = 13 pJ/m (rough)
magnetization Ms = 800 kA/m (rough)
width 80 nm, thickness 5 nm, cell 5 nm
period along strip = 640 nm
exchange length = 5.69 nm
exchange repulsion, like defects, d = 40 nm: sum 2.151 eV, law 2.151 eV
exchange repulsion, like defects, d = 80 nm: sum 0.441 eV, law 0.441 eV
stray energy rise 200 to 320 nm: 0.276 eV
same from point charges: 0.273 eV
equal transverse directions, walls 320 nm apart:
  bottom edge n = -0.51, +0.51
  top edge    n = +0.51, -0.51
  energy above uniform strip = 20.49 eV
opposite transverse directions, walls 320 nm apart:
  bottom edge n = -0.50, -0.50
  top edge    n = +0.50, +0.50
  energy above uniform strip = 20.44 eV
start distance of both approach runs = 120 nm
equal pair: final smallest mean m_x = 0.989 (annihilated)
opposite pair: final edge sums = -1, +1
360-degree wall: distance of m_x zeros = 90.4 nm
360-degree wall: energy above uniform = 19.09 eV
energy gained from 320 nm apart = 1.35 eV
distance in 20 mT = 52.9 nm
distance after release = 90.2 nm
last field step that ends non-uniform = 150 mT
first field step that ends uniform = 200 mT
path in the final field step: (bottom sum, top sum, interior + count, interior - count)
   (-1, 0, 1, 0)
   (0, 0, 0, 0)
number of changes on the path = 1
largest |m_z| on the path = 0.89
last non-uniform texture, energy above relaxed wall = 5.22 eV
thermal energy at 300 K = 0.0259 eV
same energy difference / thermal energy = 202
crystal anisotropy (rough 200 J/m3) = 0.045 eV
point-charge attraction at 120 nm as a field = 4.4 mT
point-charge reach against rough 2 mT pinning = 179 nm
strip demagnetizing factors y, z = 0.085, 0.915
wall reversal onset, rigid wall, damping 0.01: 4.2 mT
all good
```
